**Mask phase and best focus in three-beam imaging**

The program tests $z_{\rm best}=\phi\lambda/[2\pi(1-\cos\theta)]$, where $\phi$ is the phase of the first orders minus that of the zeroth, $\lambda$ is the vacuum wavelength and $\theta$ is the image-side diffraction angle. It builds images from explicit vector plane waves and asserts that their fundamental modulation and edge log-slope peak at the predicted plane for both polarizations, including a phase of $-0.8$ rad. A Fourier-mode calculation supplies the phase of a thick mask; it is checked against uniform-film transmission, weak scattering, energy conservation and a change in the number of harmonics. Further assertions cover the wafer shift under a flat resist stack and the small-phase formula for an extended source. For the 300 nm pitch example, the output gives a TE phase of 3.41 degrees and a coherent focus shift of 7.79 nm. The shift falls to 5.76 nm for a disc source of relative radius 0.3, with the mask phase held the same for all source points. The TM phase has the opposite sign, and the unpolarized shift is about 3 nm.

## Numerical check

```python
"""
Result under test: three-beam best focus is
    z_best = phi * wavelength / (2*pi*(1-cos(theta))).
phi: phase of first orders minus phase of zeroth order at z=0;
theta: first-order angle in image-side vacuum; z: along propagation.
Time factor exp(-i omega t). All lengths are in nm, angles in radians
unless a printed label says degrees. TE: electric field along the lines;
TM: magnetic field along the lines. The mask phase is calculated from
Maxwell's equations for a periodic absorber of finite thickness.
"""
import numpy as np
from scipy.optimize import minimize_scalar

wavelength = 193.0
k = 2*np.pi/wavelength
pitch = 300.0
other_pitch = 400.0
NA = 0.93
reduction = 4.0
sigma = 0.3
film_height = 100.0
film_index = 0.8 + 1.6j
glass_index = 1.56


def cos_image(p):
    return np.sqrt(1-(wavelength/p)**2)


def focus_formula(phase, p=pitch):
    return phase*wavelength/(2*np.pi*(1-cos_image(p)))


def peak(function, low, high):
    """Position of the maximum found by direct search."""
    found = minimize_scalar(lambda z: -function(z), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-7})
    return found.x


def intensity(x, z, pol, a0, a1, phase):
    """Electric energy density from three explicit vector plane waves."""
    ex = ey = ez = 0
    for order in (-1, 0, 1):
        s = order*wavelength/pitch
        c = np.sqrt(1-s*s)
        amplitude = a0 if order == 0 else a1*np.exp(1j*phase)
        wave = amplitude*np.exp(1j*k*(s*x+c*z))
        if pol == "TE":
            ey = ey+wave
        else:
            ex = ex+c*wave
            ez = ez-s*wave
    return abs(ex)**2+abs(ey)**2+abs(ez)**2


x_period = np.arange(32)*pitch/32


def fundamental(z, pol, a0, a1, phase):
    image = intensity(x_period, z, pol, a0, a1, phase)
    return 2*np.mean(image*np.cos(2*np.pi*x_period/pitch))


def log_slope(z, pol, a0, a1, phase):
    """Half-pitch times the logarithmic intensity slope at x=pitch/4."""
    dx = 0.01
    left = intensity(pitch/4-dx, z, pol, a0, a1, phase)
    right = intensity(pitch/4+dx, z, pol, a0, a1, phase)
    return -(pitch/2)*(np.log(right)-np.log(left))/(2*dx)


# Direct image search, including phases that are not small.
cos_theta = cos_image(pitch)
focus_period = wavelength/(1-cos_theta)
limit = 0.24*focus_period
for pol in ("TE", "TM"):
    for phase in (0.05, 0.3, -0.8):
        args = (pol, 0.5, 1/np.pi, phase)
        expected = focus_formula(phase)
        for metric in (fundamental, log_slope):
            z_found = peak(lambda z: metric(z, *args), -limit, limit)
            assert abs(z_found-expected) < 2e-3
        before = intensity(x_period, expected-37, *args)
        after = intensity(x_period, expected+37, *args)
        assert np.allclose(before, after, atol=1e-12)
        half = fundamental(expected+focus_period/2, *args)
        assert np.isclose(half, -fundamental(expected, *args))

x_fine = np.linspace(0, pitch, 20001)


def contrast(z):
    image = intensity(x_fine, z, "TE", 0.5, 1/np.pi, 0.3)
    return (image.max()-image.min())/(image.max()+image.min())


# The finite x grid limits how sharply the darkest point is located.
assert abs(peak(contrast, -limit, limit)-focus_formula(0.3)) < 0.2


def mask_orders(pol, mask_pitch, height, eps_line, eps_in,
                open_fraction=0.5, nmax=50):
    """Fourier-mode solution at normal incidence; origin at space centre.

    Returns transmitted and reflected amplitudes, then the input-side and
    output-side wave admittances (TE) or wave impedances (TM).
    TE amplitudes are electric, TM amplitudes are magnetic.
    """
    m = np.arange(-nmax, nmax+1)
    kx = m*wavelength/mask_pitch
    difference = m[:, None]-m[None, :]
    opening = open_fraction*np.sinc(difference*open_fraction)
    unit = np.eye(len(m))
    eps = eps_line*unit+(1-eps_line)*opening
    inverse_eps = unit/eps_line+(1-1/eps_line)*opening
    y_in = np.sqrt(eps_in-kx**2+0j)
    y_out = np.sqrt(1-kx**2+0j)
    if pol == "TE":
        operator = np.diag(kx**2)-eps
        flux = unit
    else:
        inner = kx[:, None]*np.linalg.inv(eps)*kx[None, :]-unit
        operator = np.linalg.solve(inverse_eps, inner)
        flux = inverse_eps
        y_in = y_in/eps_in
    values, modes = np.linalg.eig(operator)
    q = np.sqrt(values+0j)
    mode_flux = (flux@modes)*q
    decay = np.exp(-k*q*height)
    top = 1j*y_in[:, None]*modes
    bottom = 1j*y_out[:, None]*modes
    matrix = np.block([
        [top-mode_flux, (top+mode_flux)*decay],
        [-(bottom+mode_flux)*decay, mode_flux-bottom]])
    incident = (m == 0).astype(complex)
    source = np.concatenate([2j*y_in*incident, 0*incident])
    solution = np.linalg.solve(matrix, source)
    down, up = solution[:len(m)], solution[len(m):]
    transmitted = modes@(decay*down+up)
    reflected = modes@(down+decay*up)-incident
    return transmitted, reflected, y_in, y_out


def uniform_transmission(index):
    """Amplitude through a uniform film from glass to vacuum."""
    n0, n1, n2 = glass_index, index, 1.0
    r01, r12 = (n0-n1)/(n0+n1), (n1-n2)/(n1+n2)
    t01, t12 = 2*n0/(n0+n1), 2*n1/(n1+n2)
    step = np.exp(1j*k*n1*film_height)
    return t01*t12*step/(1+r01*r12*step**2)


# Checks of the mask solution by separate physical limits.
nmax = 20
uniform = mask_orders("TE", reduction*pitch, film_height, film_index**2,
                      glass_index**2, 0.0, nmax)[0][nmax]
assert abs(uniform-uniform_transmission(film_index)) < 1e-10
for pol in ("TE", "TM"):
    t, r, yi, yo = mask_orders(pol, reduction*pitch, film_height, 2.25,
                               glass_index**2, 0.5, 30)
    power = np.sum(yo.real*abs(t)**2+yi.real*abs(r)**2)/yi[30].real
    assert abs(power-1) < 1e-8
    thin_height, weak = 0.1, 0.01
    t = mask_orders(pol, reduction*pitch, thin_height, 1+weak,
                    1.0, 0.5, nmax)[0]
    born = 1j*k*thin_height*(-weak/np.pi)/2
    if pol == "TE":
        born /= np.sqrt(1-(wavelength/(reduction*pitch))**2)
    assert abs(t[nmax+1]/born-1) < 0.01


def mask_pair(pol, p, nmax=60):
    """Zeroth and first electric amplitudes at the absorber exit face."""
    t = mask_orders(pol, reduction*p, film_height, film_index**2,
                    glass_index**2, 0.5, nmax)[0]
    scale = 1.0 if pol == "TE" else glass_index
    return scale*t[nmax], scale*t[nmax+1]


def relative_phase(pair):
    return np.angle(pair[1]/pair[0])


pairs = {pol: mask_pair(pol, pitch) for pol in ("TE", "TM")}
phases = {pol: relative_phase(pairs[pol]) for pol in pairs}
for pol, tolerance in (("TE", 0.05), ("TM", 0.5)):
    coarse = relative_phase(mask_pair(pol, pitch, 40))
    # Field singularities at absorber corners slow the TM mode series.
    assert abs(np.degrees(coarse-phases[pol])) < tolerance
phi = phases["TE"]
shift = focus_formula(phi)
t_open = uniform_transmission(1.0)
t_film = uniform_transmission(film_index)
thin_phase = np.angle(((t_open-t_film)/np.pi)/((t_open+t_film)/2))

# A lossless reducing lens conserves power carried by each order.
cos_mask = np.sqrt(1-(wavelength/(reduction*pitch))**2)
lens_factor = np.sqrt(cos_mask/cos_theta)
image_amplitudes = {pol: (abs(pairs[pol][0]),
                          abs(pairs[pol][1])*lens_factor)
                    for pol in pairs}
a0, a1 = image_amplitudes["TE"]
numeric_shift = peak(lambda z: fundamental(z, "TE", a0, a1, phi),
                     -limit, limit)
assert abs(numeric_shift-shift) < 2e-3
slope_best = log_slope(shift, "TE", a0, a1, phi)
slope_nominal = log_slope(0.0, "TE", a0, a1, phi)
assert np.isclose(slope_best, 4*np.pi*a1/a0, rtol=1e-5)
assert np.isclose(slope_nominal/slope_best, np.cos(phi), rtol=1e-5)
half_depth = np.arccos(0.9)/(k*(1-cos_theta))
slope_edge = log_slope(shift+half_depth, "TE", a0, a1, phi)
assert np.isclose(slope_edge/slope_best, 0.9, rtol=1e-5)


def unpolarized(z):
    return sum(fundamental(z, pol, *image_amplitudes[pol], phases[pol])
               for pol in pairs)


unpolarized_shift = peak(unpolarized, -limit, limit)

# Planar resist on an absorbing substrate: solve the field boundaries.
resist_height, resist_index, substrate_index = 100.0, 1.7+0.02j, 1+3j
depths = (np.arange(100)+0.5)*resist_height/100


def resist_field(sine):
    g = np.sqrt(1-sine**2)
    q = np.sqrt(resist_index**2-sine**2)
    s = np.sqrt(substrate_index**2-sine**2)
    e = np.exp(1j*k*q*resist_height)
    matrix = np.array([[1, -1, -1, 0], [-g, -q, q, 0],
                       [0, e, 1/e, -1], [0, q*e, -q/e, -s]])
    answer = np.linalg.solve(matrix, np.array([-1, -g, 0, 0]))
    return (answer[1]*np.exp(1j*k*q*depths)
            + answer[2]*np.exp(-1j*k*q*depths))


resist_zero = resist_field(0.0)
resist_first = resist_field(wavelength/pitch)


def resist_focus(phase):
    def modulation(position):
        zero = resist_zero*np.exp(1j*k*position)
        first = resist_first*np.exp(1j*(phase+k*cos_theta*position))
        return np.mean((np.conj(zero)*first).real)
    grid = np.linspace(-focus_period/2, focus_period/2, 401)
    start = grid[np.argmax([modulation(z) for z in grid])]
    return peak(modulation, start-focus_period/10, start+focus_period/10)


resist_offset = resist_focus(0.0)
for phase in (phi, 0.3):
    change = resist_focus(phase)-resist_offset
    change = (change+focus_period/2) % focus_period-focus_period/2
    assert abs(change-focus_formula(phase)) < 2e-3

# Disc source; all its points pass exactly the orders 0 and +/-1.
sin_theta = wavelength/pitch
assert sin_theta+sigma*NA < NA < 2*sin_theta-sigma*NA
assert wavelength/other_pitch < NA < 2*wavelength/other_pitch
axis = (np.arange(61)-30)/30.5*sigma*NA
sx, sy = np.meshgrid(axis, axis)
inside = sx**2+sy**2 <= (sigma*NA)**2
sx, sy = sx[inside], sy[inside]
g_zero = np.sqrt(1-sx**2-sy**2)
g_plus = np.sqrt(1-(sx+sin_theta)**2-sy**2)
g_minus = np.sqrt(1-(sx-sin_theta)**2-sy**2)


def source_focus(phase):
    def modulation(z):
        zero = np.exp(1j*k*g_zero*z)
        plus = np.exp(1j*(phase+k*g_plus*z))
        minus = np.exp(1j*(phase+k*g_minus*z))
        return np.mean(plus*np.conj(zero)+zero*np.conj(minus)).real
    return peak(modulation, -limit, limit)


b = k*(g_zero-(g_plus+g_minus)/2)
g = k*(g_plus-g_minus)/2
source_slope = b.sum()/(b**2+g**2).sum()
assert abs(source_focus(0.02)/(0.02*source_slope)-1) < 0.005
source_shift = source_focus(phi)

# Other comparisons and sizes of omitted effects.
paraxial_shift = 2*phi/(k*sin_theta**2)
other_phi = relative_phase(mask_pair("TE", other_pitch))
other_shift = focus_formula(other_phi, other_pitch)


def glass_plane_shift(phase, p):
    c = np.sqrt(1-(wavelength/(reduction*p))**2)
    return focus_formula(phase+k*film_height*(1-c), p)


glass_shift = glass_plane_shift(phi, pitch)
other_glass_shift = glass_plane_shift(other_phi, other_pitch)
path_error = 0.005*wavelength
path_shift = path_error/(1-cos_theta)
air_index = 1.0003
air_shift = phi/(k*(air_index-np.sqrt(air_index**2-sin_theta**2)))


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Wavelength", wavelength, "nm", 0)
show("Image pitch", pitch, "nm", 0)
show("Comparison image pitch", other_pitch, "nm", 0)
show("Numerical aperture", NA, digits=2)
show("Mask reduction factor", reduction, digits=0)
show("Absorber thickness", film_height, "nm", 0)
show("Absorber index, real part", film_index.real, digits=1)
show("Absorber index, imaginary part", film_index.imag, digits=1)
show("Glass index", glass_index, digits=2)
show("sin(theta)", sin_theta, digits=5)
show("cos(theta)", cos_theta, digits=5)
show("Image angle theta", np.degrees(np.arccos(cos_theta)), "deg", 2)
show("1-cos(theta)", 1-cos_theta, digits=5)
show("Focus repeat distance", focus_period, "nm", 2)
show("TE zeroth amplitude at mask", abs(pairs["TE"][0]), digits=4)
show("TE first amplitude at mask", abs(pairs["TE"][1]), digits=4)
show("Lens first-order amplitude factor", lens_factor, digits=4)
show("TE image amplitude ratio a1/a0", a1/a0, digits=4)
show("TE mask phase phi", np.degrees(phi), "deg", 2)
show("TE mask phase phi", phi, "rad", 5)
show("Thin-mask phase", np.degrees(thin_phase), "deg", 2)
show("TE focus shift, formula", shift, "nm", 2)
show("TE focus shift, image search", numeric_shift, "nm", 2)
show("TE focus shift, small-angle formula", paraxial_shift, "nm", 2)
show("Normalized log-slope at best focus", slope_best, digits=3)
show("Normalized log-slope at z=0", slope_nominal, digits=3)
show("Half-depth for 10% log-slope loss", half_depth, "nm", 2)
show("TM mask phase", np.degrees(phases["TM"]), "deg", 1)
show("TM focus shift", focus_formula(phases["TM"]), "nm", 1)
show("Unpolarized focus shift", unpolarized_shift, "nm", 1)
show("Comparison-pitch TE phase", np.degrees(other_phi), "deg", 2)
show("Comparison-pitch TE shift", other_shift, "nm", 2)
show("Pitch focus difference (300 minus 400)", shift-other_shift, "nm", 2)
show("TE shift, glass-side reference", glass_shift, "nm", 2)
show("Comparison shift, glass-side reference", other_glass_shift, "nm", 2)
show("Pitch difference, glass-side reference",
     glass_shift-other_glass_shift, "nm", 2)
show("Source sigma", sigma, digits=1)
show("TE-phase shift with extended source", source_shift, "nm", 2)
show("Extended-source/coherent shift ratio", source_shift/shift, digits=3)
show("Assumed lens path error", path_error, "nm", 3)
show("Focus change from lens path error", path_shift, "nm", 2)
show("Air index used for estimate", air_index, digits=4)
show("Focus change from image-side air at fixed phi", air_shift-shift, "nm", 5)
show("Resist thickness", resist_height, "nm", 0)
show("Resist index, real part", resist_index.real, digits=2)
show("Resist index, imaginary part", resist_index.imag, digits=2)
show("Substrate index, real part", substrate_index.real, digits=1)
show("Substrate index, imaginary part", substrate_index.imag, digits=1)
show("Resist focus offset at phi=0", resist_offset, "nm", 2)
print("all good")
```

Output:

```
Wavelength: 193 nm
Image pitch: 300 nm
Comparison image pitch: 400 nm
Numerical aperture: 0.93
Mask reduction factor: 4
Absorber thickness: 100 nm
Absorber index, real part: 0.8
Absorber index, imaginary part: 1.6
Glass index: 1.56
sin(theta): 0.64333
cos(theta): 0.76559
Image angle theta: 40.04 deg
1-cos(theta): 0.23441
Focus repeat distance: 823.33 nm
TE zeroth amplitude at mask: 0.5903
TE first amplitude at mask: 0.3905
Lens first-order amplitude factor: 1.1354
TE image amplitude ratio a1/a0: 0.7512
TE mask phase phi: 3.41 deg
TE mask phase phi: 0.05948 rad
Thin-mask phase: 0.64 deg
TE focus shift, formula: 7.79 nm
TE focus shift, image search: 7.79 nm
TE focus shift, small-angle formula: 8.83 nm
Normalized log-slope at best focus: 9.440
Normalized log-slope at z=0: 9.423
Half-depth for 10% log-slope loss: 59.10 nm
TM mask phase: -1.9 deg
TM focus shift: -4.3 nm
Unpolarized focus shift: 2.7 nm
Comparison-pitch TE phase: 3.06 deg
Comparison-pitch TE shift: 13.24 nm
Pitch focus difference (300 minus 400): -5.44 nm
TE shift, glass-side reference: 13.35 nm
Comparison shift, glass-side reference: 19.12 nm
Pitch difference, glass-side reference: -5.77 nm
Source sigma: 0.3
TE-phase shift with extended source: 5.76 nm
Extended-source/coherent shift ratio: 0.739
Assumed lens path error: 0.965 nm
Focus change from lens path error: 4.12 nm
Air index used for estimate: 1.0003
Focus change from image-side air at fixed phi: 0.00305 nm
Resist thickness: 100 nm
Resist index, real part: 1.70
Resist index, imaginary part: 0.02
Substrate index, real part: 1.0
Substrate index, imaginary part: 3.0
Resist focus offset at phi=0: -30.54 nm
all good
```
